# Free decay and Hahn echo under Gaussian 1/f frequency noise: test program

```python
"""Dephasing by Gaussian 1/f frequency noise: free decay against Hahn echo.

Result under test, for one-sided noise density G(w) = A^2/w (A in rad/s),
evolution time t and runs spread evenly over an averaging time T >> t:
  free signal  exp(-A^2 t^2 ln(T/t) / 2),  echo signal  exp(-A^2 t^2 ln2 / 2),
  ratio of 1/e times  T2E/T2* = sqrt(ln(T/T2*) / ln 2).
The free signal is the magnitude of the phasor averaged over T, taken as an
rms over many repeated experiments. A single experiment scatters around it, by
far more than the small shifts between full and law T2* in the example.
Symbols: x = w t, a = (A t)^2, R = T/t, r = (delay between two runs)/t.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw, xlogy

LN2 = np.log(2.0)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(8)


def panels(f, lo, hi, count):
    """Composite Gauss-Legendre quadrature."""
    edges = np.linspace(lo, hi, count + 1)
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return float(np.sum(half * WEIGHTS * f(mid + half * NODES)))


def toggling_filter(x, pieces):
    """|integral of s(u) exp(i x u) du|^2, pieces = (start, end, sign)."""
    amp = sum(s * (np.exp(1j * x * e) - np.exp(1j * x * b))
              for b, e, s in pieces) / (1j * x)
    return np.abs(amp) ** 2


def noise_integral(weight, low=1e-4, high=400.0):
    """Integral of weight(x)/x dx between the two cutoffs."""
    slow = panels(lambda y: weight(np.exp(y)), np.log(low), 0.0, 4000)
    fast = panels(lambda x: weight(x) / x, 1.0, high, int(high / 0.02))
    return slow + fast


def free_filter(x):
    return toggling_filter(x, [(0, 1, 1)])


def echo_filter(x):
    return toggling_filter(x, [(0, 0.5, 1), (0.5, 1, -1)])


def h(r):
    """Half the variance of the phase difference of two runs, over a."""
    if r > 1000.0:  # series avoids cancellation of large terms
        return np.log(r) + 1.5 - 1.0 / (12.0 * r * r)
    return 0.5 * (xlogy((r + 1) ** 2, r + 1)
                  + xlogy((r - 1) ** 2, abs(r - 1)) - 2 * xlogy(r * r, r))


def free_signal(a, R):
    """rms averaged phasor from the double average over run times."""
    def integrand(v):  # separation of runs = T exp(-v)
        u = np.exp(-v)
        return 2 * (1 - u) * u * np.exp(-a * h(R * u))
    split = np.log(R)
    total = quad(integrand, 0, split, limit=300, epsabs=1e-12)[0]
    total += quad(integrand, split, split + 30, limit=300, epsabs=1e-12)[0]
    return np.sqrt(total)


# Filters and cutoff dependence
for x in (0.7, 3.1, 9.4):
    assert abs(free_filter(x) - 4 * np.sin(x / 2) ** 2 / x**2) < 1e-12
    assert abs(echo_filter(x) - 16 * np.sin(x / 4) ** 4 / x**2) < 1e-12
print("Variance / (A t)^2 with sharp low cutoff w_low (dimensionless)")
for eps in (1e-3, 1e-2, 1e-1):
    free_num = noise_integral(free_filter, low=eps)
    echo_num = noise_integral(echo_filter, low=eps)
    free_law = 1.5 - np.euler_gamma - np.log(eps)
    # neglected: order eps^2 in the free case, and the tail beyond x = 400
    assert abs(free_num - free_law) < 2e-5 + eps**2 / 12
    assert abs(echo_num - (LN2 - eps**2 / 32)) < 4e-5
    print(f" w_low t={eps:.0e}: free {free_num:.4f} (law {free_law:.4f}),"
          f" echo {echo_num:.5f}")
print(f" ln 2 = {LN2:.5f}")
echo_uv = noise_integral(echo_filter, high=50.0)
assert abs((LN2 - echo_uv) - 3 / 50.0**2) < 2e-4
print(f" echo with high cutoff w_high t = 50: {echo_uv:.5f}")

# Phase difference of two runs, and variance inside one experiment
for r in (0.5, 1.0, 7.0):
    num = noise_integral(lambda x: toggling_filter(
        x, [(0, 1, -1), (r, r + 1, 1)]))
    assert abs(num - 2 * h(r)) < 1e-4
    print(f"Two runs, r={r}: variance/(A t)^2 {num:.4f},"
          f" formula {2 * h(r):.4f}")
assert abs(h(999.0) - np.log(999.0) - 1.5) < 1e-6
R_test = 200.0
inside = noise_integral(lambda x: free_filter(x) * (
    1 - np.sinc(x * R_test / (2 * np.pi)) ** 2))
assert abs(inside - np.log(R_test)) < 1e-4
print(f"Variance within experiment, T/t=200: {inside:.4f},"
      f" ln(T/t) {np.log(R_test):.4f}")
print(f"Equivalent sharp cutoff w_low T = {np.exp(1.5 - np.euler_gamma):.4f}")

# Simulation: synthetic 1/f noise, time step 1, free time n steps
rng = np.random.default_rng(7)
N, n, a_sim, records = 2**20, 32, 0.3, 24
k = np.arange(1, N // 2)
windows = (2**11, 2**14)
stats = {M: [] for M in windows}
for _ in range(records):
    spectrum = np.zeros(N // 2 + 1, complex)
    spectrum[1:-1] = (rng.standard_normal(k.size)
                      + 1j * rng.standard_normal(k.size)) / np.sqrt(k)
    noise = np.fft.irfft(spectrum, N) * (N / 2) * np.sqrt(a_sim) / n
    c = np.cumsum(noise)
    phase = np.roll(c, -n) - c
    echo_phase = np.roll(phase, -n) - phase  # echo of total time 2 n
    phasor, echo_phasor = np.exp(1j * phase), np.exp(1j * echo_phase)
    for M in windows:
        stats[M].append((
            phase.reshape(-1, M).var(axis=1).mean() / a_sim,
            np.mean(np.abs(phasor.reshape(-1, M).mean(axis=1)) ** 2),
            np.mean(np.abs(echo_phasor.reshape(-1, M).mean(axis=1)) ** 2)))
print(f"Simulation, (A t)^2 = {a_sim}, echo of total time 2t")
echo_expected = np.exp(-0.5 * 4 * a_sim * LN2)
for M in windows:
    var_sim, free_sq, echo_sq = np.mean(stats[M], axis=0)
    R = M / n
    free_sim, echo_sim = np.sqrt(free_sq), np.sqrt(echo_sq)
    # sampling error about one percent, time-step error below that
    assert abs(var_sim / np.log(R) - 1) < 0.03
    assert abs(free_sim / free_signal(a_sim, R) - 1) < 0.03
    assert abs(echo_sim / echo_expected - 1) < 0.02
    print(f" T/t={R:.0f}: variance/(A t)^2 {var_sim:.3f}"
          f" (ln {np.log(R):.3f})")
    print(f"   free signal {free_sim:.3f} (integral"
          f" {free_signal(a_sim, R):.3f}), echo {echo_sim:.3f}"
          f" (law {echo_expected:.3f})")

# Worked example
A = 3.0e4
T2E = np.sqrt(2 / LN2) / A
echo_factor = noise_integral(echo_filter)
T2E_num = brentq(lambda t: 0.5 * (A * t) ** 2 * echo_factor - 1, 1e-6, 1e-3)
assert abs(T2E_num / T2E - 1) < 1e-4
print(f"Example: A = {A:.1e} rad/s, T2E = {T2E * 1e6:.2f} us")
for T in (1.0, 1e2, 1e4):
    L = -0.5 * lambertw(-4 / (A * T) ** 2, -1).real
    t_law = T * np.exp(-L)
    assert abs((A * t_law) ** 2 * np.log(T / t_law) - 2) < 1e-8
    t_full = brentq(lambda t: free_signal((A * t) ** 2, T / t)
                    - np.exp(-1), 0.7 * t_law, 1.4 * t_law, xtol=1e-14)
    shift = t_full / t_law - 1
    ratio_law, ratio_full = np.sqrt(L / LN2), T2E_num / t_full
    assert abs(ratio_full / ratio_law - 1) < 0.01
    assert abs(shift * 8 * L**2 / 5 - 1) < 0.3  # next order in 1/L left out
    print(f" T={T:.0e} s: L={L:.3f}, (A T2*)^2={2 / L:.4f},"
          f" T2* law {t_law * 1e6:.3f} us")
    print(f"   T2* full {t_full * 1e6:.3f} us, shift {100 * shift:.2f} %,"
          f" 5/(8L^2) {100 * 5 / (8 * L**2):.2f} %")
    print(f"   ratio law {ratio_law:.3f}, ratio full {ratio_full:.3f}")

T = 100.0
print("Signals for T = 100 s: t (us), free full, free law, echo")
for t in (5e-6, 10e-6, 15e-6, 20e-6, 50e-6):
    a, R = (A * t) ** 2, T / t
    law = np.exp(-0.5 * a * np.log(R))
    full = free_signal(a, R)
    if a < 0.5:
        closed = np.sqrt(2 / ((1 - a) * (2 - a))
                         * np.exp(-a * (np.log(R) + 1.5)))
        assert abs(full / closed - 1) < 1e-3
        assert abs(full - law) < 0.01
    print(f" {t * 1e6:4.0f}  {full:.5f}  {law:.5f}"
          f"  {np.exp(-0.5 * a * LN2):.5f}")

# Local exponent d ln(-ln S)/d ln t at a short time, where a is small
t0, step = 2e-6, 0.01
chi = [-np.log(free_signal((A * t) ** 2, T / t))
       for t in (t0 * np.exp(-step), t0 * np.exp(step))]
slope = np.log(chi[1] / chi[0]) / (2 * step)
slope_law = 2 - 1 / np.log(T / t0)
assert abs(slope - slope_law) < 2e-3
print(f"Local decay exponent at t = 2 us: {slope:.4f},"
      f" law 2-1/ln(T/t) {slope_law:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Variance / (A t)^2 with sharp low cutoff w_low (dimensionless)
 w_low t=1e-03: free 7.8305 (law 7.8305), echo 0.69313
 w_low t=1e-02: free 5.5280 (law 5.5280), echo 0.69313
 w_low t=1e-01: free 3.2258 (law 3.2254), echo 0.69282
 ln 2 = 0.69315
 echo with high cutoff w_high t = 50: 0.69197
Two runs, r=0.5: variance/(A t)^2 1.0856, formula 1.0856
Two runs, r=1.0: variance/(A t)^2 2.7726, formula 2.7726
Two runs, r=7.0: variance/(A t)^2 6.8884, formula 6.8884
Variance within experiment, T/t=200: 5.2983, ln(T/t) 5.2983
Equivalent sharp cutoff w_low T = 2.5163
Simulation, (A t)^2 = 0.3, echo of total time 2t
 T/t=64: variance/(A t)^2 4.144 (ln 4.159)
   free signal 0.555 (integral 0.553), echo 0.662 (law 0.660)
 T/t=512: variance/(A t)^2 6.262 (ln 6.238)
   free signal 0.404 (integral 0.406), echo 0.660 (law 0.660)
Example: A = 3.0e+04 rad/s, T2E = 56.62 us
 T=1e+00 s: L=11.169, (A T2*)^2=0.1791, T2* law 14.105 us
   T2* full 14.190 us, shift 0.60 %, 5/(8L^2) 0.50 %
   ratio law 4.014, ratio full 3.990
 T=1e+02 s: L=15.952, (A T2*)^2=0.1254, T2* law 11.803 us
   T2* full 11.835 us, shift 0.28 %, 5/(8L^2) 0.25 %
   ratio law 4.797, ratio full 4.784
 T=1e+04 s: L=20.687, (A T2*)^2=0.0967, T2* law 10.364 us
   T2* full 10.381 us, shift 0.16 %, 5/(8L^2) 0.15 %
   ratio law 5.463, ratio full 5.454
Signals for T = 100 s: t (us), free full, free law, echo
    5  0.82781  0.82768  0.99223
   10  0.48547  0.48417  0.96929
   15  0.20675  0.20374  0.93222
   20  0.06560  0.06226  0.88270
   50  0.00065  0.00000  0.45850
Local decay exponent at t = 2 us: 1.9433, law 2-1/ln(T/t) 1.9436
ALL CHECKS PASSED
```
